# Strain relief inferred from basal-slip tilt in a (11-22) wurtzite film

**Question**

I have an exercise about a wurtzite film grown on a $(11\bar22)$ substrate. The film has $c/a=1.626$. One array of misfit dislocations, made by slip on the basal plane, has given it a tilt of $0.10^\circ$. I am asked to infer that the array relieved about 0.107 percent of in-plane strain.

I can get the number by converting the tilt to radians and dividing by $c/a$, but I cannot justify the division. I know neither the dislocation density nor whether the Burgers vectors are pure edge or mixed. Shouldn't the answer depend on both? I am also unsure which lattice planes the "tilt" refers to, since the basal planes are steeply inclined to the surface. Finally, does "in-plane strain" mean the strain in both directions of the interface?

**Answer**

The division is right, and the density and the edge or mixed character both drop out. The strain is relieved in one in-plane direction, and the tilt must be that of the $(11\bar22)$ planes, the ones nominally parallel to the interface. The tilt of the basal planes cannot be used in its place, because elastic strain changes it too.

I assume that all the measured tilt comes from this one array, that the substrate is thick, and that the film surface is free. If mixed dislocations are present, I take their screw parts to cancel on average.

**1. The angle between the slip plane and the interface**

A direction $[uvtw]$ lies in a plane $(hkil)$ when $hu+kv+it+lw=0$. For $(11\bar22)$ this holds for two useful directions:

$$[1\bar100]:\quad 1-1+0+0=0,$$
$$[11\bar2\bar3]:\quad 1+1+4-6=0.$$

The first also lies in the basal plane. It is therefore the line where basal plane and interface meet, and the misfit dislocations run along it. The second is perpendicular to it and is, apart from its sign, the direction of the $c$ axis projected onto the interface.

Let $\mathbf b=\tfrac13[11\bar20]$, the basal lattice vector perpendicular to the dislocation lines, of length $a$. Let $\mathbf c=[0001]$, of length $c$. Then

$$\mathbf t=\tfrac13[11\bar2\bar3]=\mathbf b-\mathbf c$$

is a lattice vector in the interface. Since $\mathbf b\perp\mathbf c$, the vectors $\mathbf b$, $\mathbf c$ and $\mathbf t$ form a right triangle. The angle $\theta$ between $\mathbf b$ and $\mathbf t$ has opposite side $c$ and adjacent side $a$, so

$$\tan\theta=\frac ca=1.626,\qquad \theta=58.41^\circ .$$

This is where $c/a$ enters: it is the slope of the slip direction relative to the interface.

Take $x$ along $\mathbf t$, $y$ along the dislocation lines and $z$ along the film normal, pointing out of the film. Then

$$\mathbf b=a\cos\theta\,\hat{\mathbf x}+a\sin\theta\,\hat{\mathbf z}.$$

The $x$ part relieves misfit and the $z$ part produces tilt.

**2. Edge or mixed makes no difference to the ratio**

The other two basal Burgers vectors, $\tfrac13[2\bar1\bar10]$ and $\tfrac13[\bar12\bar10]$, lie at $60^\circ$ on either side of $\mathbf b$. Each has an edge part $a\cos60^\circ=a/2$ along $\mathbf b$, and a screw part $\pm\sqrt3\,a/2$ along the line. The edge part has components $(a/2)\cos\theta$ and $(a/2)\sin\theta$, whose ratio is again $\tan\theta$. The sum of the two mixed vectors is $\mathbf b$, so a balanced pair does the work of one edge dislocation.

Reversing a Burgers vector reverses both components. If the array contains both signs, tilt and relief are therefore reduced by the same factor, and what follows holds for the net content.

**3. From dislocations to tilt and strain**

Suppose the film is compressed, meaning that its relaxed lattice is larger than that of the substrate. Walk along the interface in the substrate for $M$ lattice vectors $\mathbf t_s$, covering a length $L=M|\mathbf t_s|$. Then count the same number $M$ of vectors $\mathbf t'$ in the film above. In a coherent film the two paths end at the same point. If $N$ dislocations have been passed, they differ by the total Burgers vector:

$$M\mathbf t'=L\hat{\mathbf x}+N\mathbf b'. \tag{1}$$

Primes denote vectors in the actual film. The plus sign is the one for which the array lengthens the compressed film lattice.

To first order, use the components of $\mathbf b$ found above and write $\rho=N/L$ for the line density. Dividing (1) by $L$ gives

$$\frac{M\mathbf t'}{L}=(1+\rho a\cos\theta)\,\hat{\mathbf x}+\rho a\sin\theta\,\hat{\mathbf z}.$$

The film vector has become longer by the fraction $\varepsilon$ and has turned by the angle $\tau$, where

$$\varepsilon=\rho a\cos\theta,\qquad \tau=\rho a\sin\theta .$$

Dividing the first by the second removes the unknown density:

$$\boxed{\;\varepsilon=\tau\cot\theta=\frac{\tau}{c/a}\;}\qquad(\tau\ \text{in radians}). \tag{2}$$

For your film,

$$\tau=0.10\times\frac{\pi}{180}=0.001745,\qquad
\varepsilon=\frac{0.001745}{1.626}=0.001073=0.107\ \text{percent}.$$

This is the relief along $[11\bar2\bar3]$. A walk along $[1\bar100]$ runs parallel to the dislocations and passes none of them, so the film stays coherent in that direction. "In-plane strain" in the exercise should be read as one component, not as an equal relief in two directions.

**4. The same triangle without the small-angle step**

Equation (1) is a triangle, so it can be solved for a finite tilt. The film vector $\mathbf t'$ makes the angle $\tau$ with $\hat{\mathbf x}$, and $\mathbf b'$ makes the angle $\theta$ with $\mathbf t'$. Here $a$ and $\theta$ are the values in the actual film. Perpendicular to $\mathbf t'$ the components must cancel:

$$0=-L\sin\tau+Na\sin\theta
\quad\Rightarrow\quad \rho a=\frac{\sin\tau}{\sin\theta}. \tag{3}$$

Along $\mathbf t'$,

$$M|\mathbf t'|=L\cos\tau+Na\cos\theta .$$

Divide by $L=M|\mathbf t_s|$ and insert (3). Since $|\mathbf t'|/|\mathbf t_s|=1+\varepsilon$,

$$1+\varepsilon=\cos\tau+\sin\tau\cot\theta. \tag{4}$$

With $\cos\tau\simeq1-\tau^2/2$ and $\sin\tau\simeq\tau$ this becomes $\varepsilon\simeq\tau\cot\theta-\tau^2/2$. The correction changes 0.1073 percent to 0.1072 percent, which is of no consequence here.

For a film under tension, $N\mathbf b'$ enters (1) with a minus sign and the film tilts the other way. Replacing $\tau$ by $-\tau$ in (4) gives $1+\varepsilon=\cos\tau-\sin\tau\cot\theta$. The film lattice is then shortened, as relief of tension requires, and the magnitude is the same to first order.

A direct count of lattice vectors shows the result in another way. One edge Burgers vector for every 256 film vectors $\mathbf t$ gives a tilt of $0.09998^\circ$ and a length change of 0.10716 percent.

**5. Why the film takes up the whole tilt**

The closure argument compares film with substrate. By itself it does not say which of them is distorted. Far below the interface a thick substrate keeps its own lattice, so the mean difference appears in the film.

Let $\mathbf u$ be the elastic displacement caused by the array, measured from the coherent state. Its mean gradients in the film are

$$\frac{\partial u_x}{\partial x}=\rho a\cos\theta,\qquad
\frac{\partial u_z}{\partial x}=\rho a\sin\theta=\tau .$$

The free surface carries no shear traction. By force balance, the shear stress averaged along $x$ is the same at every height in the film, so this average is zero throughout. In an elastically isotropic film the mean shear strain must then vanish:

$$\frac12\left(\frac{\partial u_x}{\partial z}+\frac{\partial u_z}{\partial x}\right)=0
\quad\Rightarrow\quad \frac{\partial u_x}{\partial z}=-\tau .$$

The lattice rotation, counted from $x$ towards $z$, is

$$\frac12\left(\frac{\partial u_z}{\partial x}-\frac{\partial u_x}{\partial z}\right)=\frac12(\tau+\tau)=\tau .$$

So the slope of the planes is a true rotation in this isotropic case.

I tested this on a relaxed lattice of isotropic springs with a free top surface and one dislocation per 24 sites. The film was 2.5 dislocation spacings thick. At 1.5 spacings above the array, the local slope, strain and rotation agreed with the uniform values to better than 0.1 percent of $b/(\text{spacing})$. At the same distance below it, the substrate's slope and strain were zero to the same accuracy.

**6. Which planes to measure**

A coherent film on an exactly oriented substrate shares both in-plane lattice vectors with it. Its $(11\bar22)$ planes are therefore parallel to those of the substrate, whatever the elastic strain. A tilt of these planes then signals dislocations.

The basal planes behave differently. Coherency compresses the film along $x$, and the free surface lets it expand along $z$ and shear. Write $e_{xx}$ for the strain along $x$, $g_z=\partial u_z/\partial z$ and $g_x=\partial u_x/\partial z$, all now measured from the relaxed film. A unit vector along $\mathbf b$ changes by

$$\delta\hat{\mathbf b}=(e_{xx}\cos\theta+g_x\sin\theta)\,\hat{\mathbf x}+g_z\sin\theta\,\hat{\mathbf z}.$$

Its rotation is the component of this change along $(-\sin\theta,0,\cos\theta)$:

$$\delta\theta=(g_z-e_{xx})\sin\theta\cos\theta-g_x\sin^2\theta .$$

For a number, take a film with 0.60 percent misfit in both in-plane directions. With rough GaN-like elastic constants, the condition of zero surface traction gives $g_z=0.450$ percent and $g_x=-0.046$ percent. The basal planes are then tilted by $0.286^\circ$ with no dislocations at all. These digits depend on the elastic constants: with $C_{11},C_{12},C_{13},C_{33},C_{44}=367,135,103,405,95$ GPa, $g_x$ doubles to about $-0.095$ percent and the tilt becomes $0.31^\circ$.

With the array present, the basal tilt is $0.341^\circ$. If you put that into (2), you would infer

$$\frac{0.341\times\pi/180}{1.626}=0.0037=0.37\ \text{percent},$$

more than three times the true relief. Subtracting the coherent offset does not rescue the method: the change is $0.341^\circ-0.286^\circ=0.055^\circ$, not $0.10^\circ$. As the array relieves the strain, it also reduces the elastic change of $\theta$, and this offsets part of the rotation.

**7. What the number means for a film**

Let the film be a dilute InGaN layer on GaN, with rough values $a=0.321$ nm, misfit 0.60 percent and thickness 100 nm. The array has relieved

$$\frac{0.1073}{0.60}=17.9\ \text{percent}$$

of the misfit along $[11\bar2\bar3]$, and none along $[1\bar100]$. Full relief along the first direction by this slip system would need a tilt of about $0.006\times1.626$ rad, or $0.56^\circ$. The film would then have its relaxed lattice spacing along one axis and still be coherent along the other. Some stress would remain along the first axis as well, because the strain along the second acts on it through the Poisson effect. Equal misfit along both axes is a simplification. In InGaN on GaN the misfit of $c$ is smaller than that of $a$, so 0.60 percent along $[1\bar100]$ goes with about 0.55 to 0.56 percent along $[11\bar2\bar3]$. The share relieved is then about 19 percent, the tilt at full relief about $0.52^\circ$, and the coherent basal tilt of section 6 about $0.25^\circ$.

Equation (3) also gives the dislocation spacing:

$$\frac1\rho=\frac{a\sin\theta}{\sin\tau}
=\frac{0.321\times0.8518}{0.001745}\ \text{nm}=156.7\ \text{nm}$$

for edge dislocations. Mixed ones have half the edge part, so twice as many are needed and the spacing is 78.3 nm. The character of the Burgers vector matters for the dislocation count, but not for the strain inferred from the tilt.

A real layer departs from the simple picture in several ways. For these rough parameters the sizes are:

- **Reading of the tilt.** If $0.10^\circ$ means $0.100\pm0.005^\circ$, the strain is uncertain by 0.0054 percentage points, about 5 percent of its value. The third digit in 0.107 comes from arithmetic; the measurement does not support it.
- **Elastic strain.** In the strained film $\theta$ is $58.65^\circ$ instead of $58.41^\circ$. The inferred relief falls to 0.1062 percent, about 1 percent lower.
- **Substrate miscut.** On a stepped surface, film and substrate planes have different heights at each step. If their spacings differ by a fraction $\delta$, the coherent film tilts by about $\delta\tan\varphi$ for a miscut $\varphi$ towards $x$. Here $\delta$ contains both the misfit and the elastic expansion along $z$ found in section 6, so $\delta\simeq0.0060+0.0045=0.0105$. With $\varphi=0.30^\circ$ the tilt is $0.0032^\circ$, equivalent to 0.0034 percentage points of strain. It adds to or subtracts from the dislocation tilt according to the direction of the miscut.
- **Uncancelled screw parts.** If only one kind of mixed Burgers vector is present, the film rows along $[11\bar2\bar3]$ turn within the interface by about $0.20^\circ$. This is a separate distortion, and to first order it leaves (2) unchanged.
- **Small thickness.** The film is only 0.638 edge-dislocation spacings thick, so its tilt is not uniform. In the isotropic spring model with edge dislocations the local tilt at mid-film varies by $0.028^\circ$ rms about the mean. The variation is about twice that at a quarter of the thickness and half that at the surface. For mixed dislocations at half the spacing it is only about $0.005^\circ$ at mid-film. Equation (2) needs the mean tilt, not the tilt at one spot.

The assumption of a single array is the one that matters most, and the tilt cannot check it. A dislocation whose Burgers vector is $\mathbf t$ itself, for example, has no $z$ component: it would relieve strain with no tilt. Two arrays with opposite tilts could also hide each other's contribution. The 0.107 percent is therefore the relief by the basal array only if any other arrays add no net tilt. It equals the total relief along $[11\bar2\bar3]$ when the net Burgers content of the other arrays, counted on a walk along $x$, is zero or has $z$ and $x$ parts in the same ratio $\tan\theta$. All $\tfrac13\langle11\bar20\rangle$ vectors have this ratio whatever their line direction. An added array of such dislocations, for example from prismatic slip, therefore leaves (2) valid for the total relief along $x$, though no longer for the basal share. An independent measurement of the film's lattice spacing in that direction would give the total relief directly.

**8. Other planes of the same family**

The argument carries over to any $(11\bar2l)$ interface with $l>0$. The vector $l\,\mathbf b-2\mathbf c$ lies in that plane, because $\mathbf b$ contributes $2$ and $\mathbf c$ contributes $l$ to the plane condition: $2l-2l=0$. Hence

$$\tan\theta=\frac{2c}{la},\qquad \varepsilon=\frac{l}{2}\,\frac{\tau}{c/a}.$$

For $l=2$ this is (2). For $(11\bar24)$ the same tilt would mean twice the relief, because the slip direction lies closer to the interface.

The limits explain why an inclined plane is needed. As $\theta\to90^\circ$, basal slip tilts the film but relieves no strain. As $\theta\to0$, each dislocation would relieve strain without tilt, but the misfit stress no longer drives the slip. To see this, project the in-plane stress $\sigma_{xx}$ onto the basal plane, with normal $(-\sin\theta,0,\cos\theta)$, and onto the slip direction $(\cos\theta,0,\sin\theta)$. The resolved shear stress has magnitude

$$|\sigma_{xx}|\sin\theta\cos\theta ,$$

which vanishes in both limits. At $\theta=58.41^\circ$ the factor is $0.8518\times0.5239=0.446$, close to its largest possible value of $1/2$. On $(11\bar22)$, then, the misfit stress can drive basal slip, and the slip leaves a tilt from which its share of the relief can be read. The values used here are collected in the numerical output below.

## Numbers as computed

```
c/a (input): 1.626
tilt of (11-22) planes (input): 0.10 deg
tilt in radians: 0.001745 rad
basal-plane angle to interface theta: 58.41 deg
cos theta: 0.5239; sin theta: 0.8518
relieved strain, linear law: 0.1073 %
relieved strain, finite angle: 0.1072 %
a (rough input): 0.321 nm
misfit (rough input): 0.60 %
film thickness (rough input): 100 nm
share of misfit relieved: 17.9 %
tilt at full relief, linear law: 0.559 deg
spacing, edge Burgers vector: 156.7 nm
spacing, mixed Burgers vectors: 78.3 nm
line density, edge: 6.383e+04 per cm
lattice count, 256 periods per edge: tilt 0.09998 deg
lattice count, 256 periods: strain 0.10716 %
Spring lattice, 1.5 spacings from array, error / (b/spacing):
  film slope and strain: 5.1e-04
  substrate slope and strain: 6.5e-04
  film rotation: 3.3e-04
  film normal strain: 4.1e-04
Neglected effects for the example:
  C11, C12, C13 (rough): 390, 145, 106 GPa
  C33, C44 (rough): 398, 105 GPa
  coherent normal strain of film: 0.450 %
  coherent shear gradient du_x/dz: -0.046 %
  basal tilt with no dislocations: 0.286 deg
  basal tilt with the array: 0.341 deg
  theta in the strained film: 58.65 deg
  relieved strain with that theta: 0.1062 %
  miscut (rough input): 0.30 deg
  tilt from miscut alone: 0.0032 deg
  strain error from miscut: 0.0034 %
  tilt reading error (input): 0.005 deg
  strain error from reading: 0.0054 %
  twist if one mixed vector only: 0.204 deg
  thickness / edge spacing: 0.638
  rms local tilt variation, mid-film: 0.028 deg
  its shift on halving the mesh: 0.0001 deg
```
